# Planar or cylindrical depletion in Mott-Schottky fits of nanowire electrodes

## Definitions and conventions

The setting treated here is the depletion geometry used to turn measured capacitances into a donor density and a flat-band potential. The choices are planar and cylindrical.

The electrode is an array of identical n-type wires of radius $R$, permittivity $\varepsilon$ and uniform, fully ionized donor density $N$. The capacitance $C$ is the total capacitance divided by the total wire length. The planar treatment uses the capacitance per side-wall area, $C_A=C/(2\pi R)$.

The electrode potential $U$ is measured against a reference electrode, and $U_{\rm fb}$ is its flat-band value. The band bending is $B=U-U_{\rm fb}$, positive in depletion. It is the electrostatic potential of the wire's core minus that of its surface. Here $q>0$ is the elementary charge and $kT/q$ is the thermal voltage.

The model assumes that the whole change in $U$ falls inside the semiconductor, that donors and electrons follow the measuring signal, and that holes and surface states store no charge. A neutral core must remain, several Debye lengths wide, with

$$L_D=\sqrt{\frac{\varepsilon kT}{q^2N}} .$$

## Depletion in a cylinder

Take first a sharp edge at radius $r_0$: the wire is neutral inside it and has charge density $qN$ between $r_0$ and $R$. Gauss's law gives the outward field

$$E(r)=\frac{qN}{2\varepsilon}\left(r-\frac{r_0^2}{r}\right).$$

The band bending is its integral from $r_0$ to $R$:

$$B=\frac{qN}{2\varepsilon}\left[\frac{R^2-r_0^2}{2}-r_0^2\ln\frac{R}{r_0}\right].$$

Let $u=(r_0/R)^2$ be the undepleted fraction of the cross-section. Since $\ln(R/r_0)=-\tfrac12\ln u$,

$$B=V_{\rm full}(1-u+u\ln u),\qquad V_{\rm full}=\frac{qNR^2}{4\varepsilon}.$$

$V_{\rm full}$ is the bending at which the sharp edge reaches the axis.

The depletion charge per length is $Q=\pi qNR^2(1-u)$. Its derivative is $dQ/du=-\pi qNR^2=-4\pi\varepsilon V_{\rm full}$, while $dB/du=V_{\rm full}\ln u$. Therefore

$$C=\frac{dQ}{dB}=\frac{4\pi\varepsilon}{-\ln u}.$$

Define the measured quantity

$$s=\frac{4\pi\varepsilon}{C}=\frac{2\varepsilon}{RC_A}.$$

Then $u=e^{-s}$ and $r_0=Re^{-s/2}$. Substitution into the band bending gives

$$\frac{B}{V_{\rm full}}=g(s),\qquad g(s)=1-(1+s)e^{-s}.$$

Thus $g$, computed from the capacitance per length and the permittivity, is linear in potential although $C^{-2}$ is curved.

## The electron tail

The real edge is smooth. Let $\psi$ be the local band bending in units of $kT/q$, so that the electron density is $Ne^{-\psi}$, and let $t=r/L_D$. Poisson's equation becomes

$$\frac1t\frac{d}{dt}\left(t\frac{d\psi}{dt}\right)=1-e^{-\psi}.$$

Multiply by $\psi'$ and integrate from the neutral axis to the surface, where $\psi=\psi_R$:

$$\tfrac12\psi_R'^2+\int\frac{\psi'^2}{t}\,dt=\psi_R-1+e^{-\psi_R}.$$

For bendings of several $kT/q$ the last exponential can be dropped. A sharp-edged profile with the same total charge has the same surface field. Its field $\psi_s'$ obeys the same identity with $\psi_s(R)$ alone on the right. Subtraction gives

$$\psi_R=\psi_s(R)+1+\int\frac{\psi'^2-\psi_s'^2}{t}\,dt.$$

The 1 is the thermal offset. The remaining integral comes from the edge region, where $t\simeq r_0/L_D$, so it is approximately $cL_D/r_0$. To leading order $c$ follows from the planar edge, whose field is $F=\sqrt{2(\psi-1+e^{-\psi})}$. Changing the integration variable from distance to $\psi$ gives

$$c=\int_0^1F\,d\psi+\int_1^\infty\left[F-\sqrt{2(\psi-1)}\right]d\psi\simeq0.775,$$

by numerical quadrature.

This term also changes the measured capacitance. With $u$ still defined by the total charge, $s=-(dB/du)/V_{\rm full}$, and differentiation of $cL_D/(R\sqrt u)$ raises $s$ above $-\ln u$ by

$$\delta s=\frac{kT}{q}\frac{cL_D}{2RV_{\rm full}}u^{-3/2}.$$

Because $dg/ds=se^{-s}$, this raises $V_{\rm full}g$ by $(kT/q)\,cL_Ds/(2r_0)$. The total offset is therefore

$$B-V_{\rm full}g(s)\simeq\frac{kT}{q}\left[1+c\frac{L_D}{r_0}\left(1-\frac s2\right)\right].$$

The working law keeps the leading term:

$$g(s)=\frac{U-U_{\rm fb}-kT/q}{V_{\rm full}}.$$

## The cylindrical fit

1. Divide each capacitance by the total wire length, and form $s_i=4\pi\varepsilon/C_i$ and $g_i=1-(1+s_i)e^{-s_i}$.
2. Fit $g=mU+h$ by least squares.
3. Since $m=1/V_{\rm full}$ and the line vanishes at $U_{\rm fb}+kT/q$, compute

$$N=\frac{4\varepsilon}{qR^2m},\qquad U_{\rm fb}=-\frac hm-\frac{kT}{q}.$$

With $C$ per length as input, the radius does not enter $g$ or $U_{\rm fb}$. It enters $N$ as $R^{-2}$. The length and permittivity enter $s$ itself and must be known.

A relative error $\eta_i$ in $C_i$ changes $s_i$ by $-s_i\eta_i$, hence $g_i$ by $\delta g_i=-s_i^2e^{-s_i}\eta_i$. Write $a_i=(U_i-\bar U)/\sum_j(U_j-\bar U)^2$, where bars denote means over the $n$ points. Then $\delta m=\sum_i a_i\delta g_i$. Since $U_{\rm fb}=\bar U-\bar g/m-kT/q$,

$$\delta U_{\rm fb}=\sum_i\left(-\frac1{nm}+\frac{\bar g a_i}{m^2}\right)\delta g_i .$$

For independent errors the squared contributions add, and the relative error of $N$ has the same magnitude as that of $m$.

## What the planar setting returns

The planar law is $C_A^{-2}=2(B-kT/q)/(q\varepsilon N)$. In the cylinder, $C_A^{-2}=R^2s^2/(4\varepsilon^2)$. Differentiating the working law gives $ds/dU=e^s/(sV_{\rm full})$, so

$$\frac{dC_A^{-2}}{dU}=\frac{R^2s}{2\varepsilon^2}\frac{e^s}{sV_{\rm full}}=\frac{2e^s}{q\varepsilon N}.$$

Reading this slope as planar returns

$$N_{\rm tan}=Ne^{-s}=N\left(\frac{r_0}{R}\right)^2.$$

The tangent reports the true density multiplied by the undepleted area fraction. One factor $r_0/R$ comes from the smaller perimeter of the moving edge. The other comes from the effective width $\varepsilon/C_A=R\ln(R/r_0)$, which grows by $R/r_0$ times the edge's advance.

The tangent reaches zero at a distance $C_A^{-2}/(dC_A^{-2}/dU)=V_{\rm full}s^2e^{-s}/2$ below $U$. Subtracting this distance and $kT/q$ from $U=U_{\rm fb}+kT/q+V_{\rm full}g$ gives

$$U_{\rm tan}-U_{\rm fb}=V_{\rm full}\left[1-e^{-s}\left(1+s+\frac{s^2}{2}\right)\right].$$

The bracket is $e^{-s}\sum_{j\ge3}s^j/j!$, which is positive. For thin depletion of width $w=R-r_0$, $s\simeq2w/R$. The relative density error is then about $-2w/R$, and the flat-band error about $V_{\rm full}s^3/6$. Divided by the bending beyond $kT/q$, which is about $V_{\rm full}s^2/2$, the flat-band error is $s/3$, a third of the relative density error. In the opposite limit, as the core closes, $N_{\rm tan}$ falls toward zero and the flat-band error grows toward $V_{\rm full}$. That limit shows the trend, but the depletion formula itself fails once $r_0$ is comparable with $L_D$.

A least-squares line averages the tangents. Let the potentials fill $[a,b]$ uniformly, with midpoint $\bar U$, and let $y=C_A^{-2}$. The fitted slope is $\int(U-\bar U)y\,dU$ divided by $(b-a)^3/12$. Since $U-\bar U$ is minus the derivative of $\tfrac12(U-a)(b-U)$, which vanishes at both ends, integration by parts gives

$$\text{slope}=\int_a^b\frac{6(U-a)(b-U)}{(b-a)^3}\frac{dy}{dU}\,dU,\qquad \frac{N}{N_{\rm planar}}=\langle e^s\rangle ,$$

where the average uses the same weight.

The sign of the flat-band error also survives. The slope of $y$ grows with $U$, so $y$ is strictly convex. Least-squares residuals are orthogonal to a constant and to $U$, which requires at least two sign changes; convexity permits at most two. The line is thus a secant and lies below the curve outside its two crossings. At $U_{\rm fb}+kT/q$, below the window, the curve is zero and the line is negative. Its zero must lie at a more positive potential.

## Worked example

The parameters are rough values for a doped ZnO nanowire in an aqueous electrolyte: $R=50$ nm, relative permittivity 8, $N=1.0\times10^{18}\ \mathrm{cm^{-3}}$, $U_{\rm fb}=-0.300$ V and $T=298.15$ K. They give $kT/q=25.7$ mV, $L_D=3.37$ nm and $V_{\rm full}=1.414$ V.

Thirteen evenly spaced potentials cover bendings from 0.15 to 0.75 V. The synthetic capacitances come from a finite-volume solution of the nonlinear cylindrical equation above, with 2000 radial cells, and from its linear response to a small surface-potential change. They include the smooth electron tail. Using 1000 cells changes the fitted density by less than 0.001% and the flat band by less than 0.001 mV. Four of the points are:

| $U$ (V) | $C_A$ (µF/cm²) | $s$ | $g$ | $r_0$ (nm) |
|---:|---:|---:|---:|---:|
| −0.150 | 0.5765 | 0.4915 | 0.0876 | 39.1 |
| 0.050 | 0.3138 | 0.9029 | 0.2286 | 31.8 |
| 0.250 | 0.2193 | 1.2917 | 0.3702 | 26.2 |
| 0.450 | 0.1650 | 1.7172 | 0.5121 | 21.2 |

The end points already show the arithmetic. Between them $g$ rises by $0.5121-0.0876=0.4245$ over 0.600 V, so $m=0.7075\ \mathrm{V^{-1}}$ and $V_{\rm full}=1.413$ V. Multiplication by $4\varepsilon/(qR^2)$ gives $N=1.00\times10^{18}\ \mathrm{cm^{-3}}$. The line vanishes at $-0.150-0.0876\times1.413=-0.274$ V, and subtracting 0.026 V gives $U_{\rm fb}=-0.300$ V.

The full regressions give:

| Fit | $N$ ($10^{18}\ \mathrm{cm^{-3}}$) | $U_{\rm fb}$ (V) |
|---|---:|---:|
| Input | 1.000 | −0.300 |
| Cylindrical | 0.999 | −0.299 |
| Planar | 0.320 | −0.181 |

The planar density is 68% below the input, and its flat band is 119 mV too positive. The cylindrical flat band is 1.2 mV too positive. At $U=0.050$ V the next-order tail term predicts an extra offset of $25.7\times0.775\times(3.37/31.8)\times(1-0.451)=1.2$ mV, and at the highest potential about 0.4 mV. This gives the sign and rough size of the flat-band error. At the lowest potential the bending is only 5.8 $kT/q$, and the exponential dropped in the derivation is no longer negligible at this accuracy: the formula gives 1.3 mV there, the data about 0.4 mV.

The weighted average of $e^s$ over the continuous window is 3.11. Its reciprocal, 0.321, accounts for the planar density. The planar line has a coefficient of determination of 0.974, so a high value of this coefficient does not establish planar depletion.

The planar answer depends on the window. Evaluated with the $s$ of the synthetic data at the lowest, middle and highest potentials, the tangent formulas give 0.61, 0.33 and 0.18 of the input density, and flat-band errors of 19, 140 and 350 mV. At the lowest potential the electron tail makes the actual slope about 3% smaller, so the tangent density is about 3% higher and the flat-band error about 2 mV smaller than these formulas give.

Independent 1% errors in capacitance give standard deviations of 0.8% in the cylindrical density and 3 mV in its flat band. The planar bias is far larger than this noise.

## Choosing the geometry

Use the planar setting when $s$ is small throughout the window. To keep the tangent density within 10% of the true value, $e^{-s}$ must be at least 0.9, so $s\le0.105$ and the depletion width must not exceed about 5% of the radius. At this limit $g=0.00518$. For the example's donor density and permittivity, at a bending of 0.45 V, the required radius is

$$R=\sqrt{\frac{4\varepsilon(0.45\ \mathrm V-kT/q)}{qNg}}=381\ \mathrm{nm}.$$

This radius meets the limit only up to 0.45 V. To meet it up to the example's largest bending, 0.75 V, the radius must be about 500 nm.

With the same density, permittivity and window, but $R=2000$ nm, a planar fit to depletion-formula data returns 98% of the density and a flat band 2 mV too positive.

Use the cylindrical setting for thinner wires while a neutral core remains. In the example the smallest core radius is 21.2 nm, or 6.3 Debye lengths. Closer to full depletion, solve the nonlinear equation instead.

The $g$ plot also serves as a diagnostic. Suppose the doping $N(r)$ varies slowly over a Debye length, and neglect built-in fields in the core. Moving the edge inward exposes $dQ=-2\pi r_0qN(r_0)\,dr_0$. Since $r_0=Re^{-s/2}$, $dr_0=-r_0\,ds/2$, and

$$dB=\frac{dQ}{C}=\frac{qN(r_0)r_0^2}{4\varepsilon}\,s\,ds.$$

With $dg=se^{-s}ds$ and $r_0^2=R^2e^{-s}$,

$$\frac{dg}{dB}=\frac{4\varepsilon}{qR^2N(r_0)}.$$

Curvature left in the $g$ plot may therefore signal radial doping. It may also come from a wrong length, a wrong permittivity or an additional parallel capacitance, so curvature alone does not identify its cause.

## Real electrodes and error budget

ZnO wires can have donor densities well away from the example's value, depending on growth. At $10^{19}\ \mathrm{cm^{-3}}$, with the other parameters fixed, $V_{\rm full}$ is 14.1 V. A bending of 0.45 V then gives $g=0.424/14.1=0.030$ and $s\simeq0.268$, and the planar tangent density is about 23% low. Geometry still matters, but less. At this density the electrons are degenerate: with an electron mass of 0.24 free-electron masses, $N$ is about 3.4 times the effective density of states and the planar thermal offset is about 40 mV, so subtracting only $kT/q$ leaves $U_{\rm fb}$ about 15 mV too positive. Real arrays also depart from the assumed wire length, shape and isolation from the substrate. The table gives the error of the cylindrical fit against the input when each effect is present but ignored.

| Effect | Error in $N$ | Error in $U_{\rm fb}$ |
|---|---:|---:|
| Series Helmholtz layer, 20 µF/cm² | +1.4% | +1 mV |
| Exposed planar substrate, 5% of wall area | +8.8% | +4 mV |
| Gaussian radius spread, 10% standard deviation | −0.7% | +2 mV |
| Capacitance per length 10% too high | +9.4% | +15 mV |
| Assumed radius 5% too large | −9.4% | +1 mV |
| Assumed permittivity 10% too large | +1.4% | −14 mV |

Except in the radius-spread row, the flat-band errors include the 1.2 mV already present in the cylindrical fit without any added effect. That accounts for the whole flat-band entry in the assumed-radius row. In the Helmholtz row the layer itself shifts the fitted flat band by only about −0.2 mV. The radius-spread row uses depletion-formula capacitances and a Gaussian cut off at three standard deviations; including the electron tail changes it to about −0.8% and +3 mV. The Helmholtz case includes both the series capacitance and its voltage drop. The substrate has the wires' doping and permittivity. For errors of the sizes listed, $N$ is most sensitive to the wire length, the radius and the substrate exposure, and $U_{\rm fb}$ to the wire length and the permittivity.

Carrier statistics mainly change the thermal offset, which in the planar limit is $(kT/q)\int_0^\infty[1-\rho/(qN)]\,d\psi$, where $\rho$ is the charge density. With a rough electron mass of 0.24 free-electron masses, Fermi statistics for ionized donors raise it from 25.7 to 27.2 mV. With Boltzmann electrons and donors 40 meV deep, of spin degeneracy two, 42% of the core donors are ionized and the offset is 33.0 mV. Subtracting 25.7 mV then leaves $U_{\rm fb}$ about 7 mV too positive in the planar limit; the cylindrical fit to the example wire with these donors is about 9 mV too positive, including the 1.2 mV already present.

A hexagonal wire has a perimeter 5% larger than a circle of equal area, which gives the capacitance error in the limit of thin depletion. Corner fields change this as the depletion region widens. For the example's parameters, a two-dimensional solution of the nonlinear Poisson equation puts the hexagon's capacitance between about 1% above and 2% below the circle's. Fitting it as a circle then gives a density about 3% too low and a flat band about 8 mV too positive, including the 1.2 mV already present for a circular wire. One micrometre of wire contains on average 7854 donors, with a Poisson spread of 1.1%. Interband tunnelling inside the wire would need a band bending larger than the gap, roughly 3.3 eV for ZnO. The largest bending here is 0.75 V, so the valence band at the surface stays below the conduction band of the core and this process is absent.

Surface states and frequency-dependent capacitance are not sized here. If the extracted parameters change with measuring frequency, the static capacitance assumed by both geometries has not been established, and changing the geometry setting does not repair the data.
